Matched pi and bridged-T pads: the 0.5 dB bit

This page finds the resistors of one bit of a CMOS step attenuator from a model with two ports and two modes.

Result

Let K > 1 be the voltage attenuation and Z₀ the real reference resistance at both ports. A matched pad has these values:

Pi: series resistor Rs = (Z₀/2)(K − 1/K), and a shunt resistor Rp = Z₀(K + 1)/(K − 1) at each port.

Bridged-T with two arms of Z₀: bridge resistor Rb = Z₀(K − 1) and shunt resistor Rq = Z₀/(K − 1). Their product is Rb·Rq = Z₀² at every setting.

Conventions and premises

V₁ and V₂ are the port voltages to ground. I₁ and I₂ are the currents flowing into the network. Port 1 is driven and port 2 is loaded with Z₀. Then K = V₁/V₂, and the attenuation in decibels is A = 20 log₁₀ K. "Matched" means that port 1 presents the resistance Z₀.

The resistors are linear and free of reactance. The bypass switch between the ports has zero resistance when closed and infinite resistance when open. The shunt switch or switches are open in the through state, so the closed bypass gives V₂ = V₁, or 0 dB. The step of the bit is therefore the full attenuation of the pad.

The two-mode model

Both pads are mirror-symmetric, so two resistances describe each of them completely:

• Even mode, V₁ = V₂: each port presents Re = (V₁ + V₂)/(I₁ + I₂).
• Odd mode, V₁ = −V₂: each port presents Ro = (V₁ − V₂)/(I₁ − I₂).

By superposition, the same two ratios hold for any drive. Now impose the requirements:

• match: I₁ = V₁/Z₀
• load: I₂ = −V₂/Z₀
• attenuation: V₂ = V₁/K

Inserting them gives

Re = Z₀(K + 1)/(K − 1)
Ro = Z₀(K − 1)/(K + 1)

Hence Re·Ro = Z₀². The match fixes the product of the mode resistances, and K fixes their ratio. What remains is to read Re and Ro off each circuit.

Pi pad

Even mode: both ends of Rs are at the same voltage, so it carries no current and Re = Rp. This is the shunt value.

Odd mode: the midpoint of Rs is at zero voltage, so each port sees Rp in parallel with Rs/2:

1/Ro = 1/Rp + 2/Rs

Therefore

2/Rs = 1/Ro − 1/Re
= (1/Z₀)·[(K + 1)² − (K − 1)²]/(K² − 1)
= 4/[Z₀(K − 1/K)]

which gives Rs = (Z₀/2)(K − 1/K).

Bridged-T pad

Even mode: the bridge carries no current. The two equal arm currents meet in Rq, which therefore counts double for each port:

Re = Z₀ + 2Rq, so Rq = (Re − Z₀)/2 = Z₀/(K − 1)

Odd mode: the middle node is at zero voltage, so each port sees its arm in parallel with half the bridge:

1/Ro = 1/Z₀ + 2/Rb, so Rb = Z₀(K − 1)

Numbers for the bit

Take A = 0.5 dB and Z₀ = 50 Ω. Then K = 10^(A/20) = 1.05925, and the mode resistances are Re = 1737.7 Ω and Ro = 1.4387 Ω.

Each line below gives the value from the mode equations first, then the value from the general formula:

Pi series Rs: 2.8798 Ω; 2.8798 Ω
Pi shunt Rp, each: 1737.7 Ω; 1737.7 Ω
Bridged-T bridge Rb: 2.9627 Ω; 2.9627 Ω
Bridged-T shunt Rq: 843.83 Ω; 843.83 Ω

The two routes agree. The product Rb·Rq is 2500.0 Ω², equal to Z₀².

Use 20, not 10, in the exponent. Putting K = 10^(A/10) into the formulas squares K and doubles the attenuation, so this bit would give 1.00 dB.

Check by node voltages

Let Vm be the voltage of the middle node in the bridged-T. Current balance there reads

(V₁ − Vm)/Z₀ + (V₂ − Vm)/Z₀ = Vm(K − 1)/Z₀

so Vm = (V₁ + V₂)/(K + 1). With V₂ = V₁/K this becomes Vm = V₂. The output arm has no voltage across it and carries no current, so the bridge supplies the whole load current:

(V₁ − V₂)/Rb = V₁/(K·Z₀) = V₂/Z₀

The input current is the bridge current plus the input-arm current:

V₂/Z₀ + (V₁ − V₂)/Z₀ = V₁/Z₀

Both the attenuation and the match are confirmed.

Allowing for the shunt switch

Rp and Rq are total branch resistances. If each closed shunt switch has an assumed resistance of 20 Ω, subtract it from the resistor in series with it. The resistor to draw is then 1717.7 Ω in each pi shunt branch, or 823.83 Ω in the bridged-T shunt branch. The branch totals are unchanged, so the pad keeps its match and its attenuation.